# Davidson and Olsen corrections in a CI eigensolver: stalls and settings, part 1

(Sections cited here and not found follow in the second part.)

## What units and symmetry allow

An iterative CI solver holds an approximate eigenvector $x$, a dimensionless list of determinant coefficients, and an energy $\theta = x^T H x$. The defect of the pair is the residual $r = (H-\theta)x$, which carries units of energy. A correction $t$ to $x$ is dimensionless and must vanish when $r$ does. If it is linear in $r$, then $t = -Kr$ with $K$ an inverse energy.

Suppose $K$ is built only from $\theta$ and the diagonal elements $D_I = H_{II}$, which are cheap to compute and store. Three invariances restrict it. The sign of each determinant is a convention. Flipping signs with a diagonal matrix $S$ of entries $\pm1$ leaves $D$ and $\theta$ unchanged and sends $r \to Sr$, $t \to St$. Hence $KS = SK$ for every such $S$, and a matrix that commutes with all sign flips is diagonal: flipping only determinant $I$ reverses $K_{IJ}$ for $J \ne I$, so $K_{IJ} = 0$. The zero of energy is also a convention. Under $H \to H + c$ the residual is unchanged, so $K$ depends only on energy differences. If $K_{II}$ uses only its own diagonal element, by the same rule for every $I$, then $K_{II} = f(D_I - \theta)$. Finally, under a change of energy unit $H \to sH$ with $s>0$ we have $r \to sr$ while $t$ is fixed, so $f(sz) = f(z)/s$, and for $z>0$ this gives $f(z) = \alpha/z$. For $z<0$ the invariances allow a different constant, so that $1/|z|$ is also permitted. Keeping the same constant for both signs gives

$$t_I = -\alpha\,\frac{r_I}{D_I-\theta}. \tag{1}$$

The constant $\alpha$ does not matter to a subspace method, which uses only the direction of $t$. With $\alpha = 1$, (1) is Davidson's correction. The argument admitted no reference energy other than $\theta$, and it excluded terms built from $x$ itself, such as an energy times $Kx$. Lifting these two restrictions gives the options `shift` and `correction`. Together with the preconditioner they decide whether the solver can stall.

## Conventions and options

The algebra is in atomic units. $H = D + O$ is the real symmetric $N\times N$ CI matrix in an orthonormal determinant basis, split into diagonal and off-diagonal parts. Its lowest eigenvalue $\lambda_0$ is nondegenerate, with unit eigenvector $c_0$, and $\lambda_1$ is the next eigenvalue of the whole matrix. $V$ has $k$ orthonormal columns. The projectors are $P = 1 - xx^T$ and $Q = 1 - VV^T$. The preconditioner $M$ is a symmetric approximation to $H$, and $K = (M-\theta)^{-1}$ wherever the inverse exists. Only the lowest root is treated unless stated otherwise.

| option | values |
|---|---|
| `preconditioner` | none, diagonal ($M=D$), matrix (any symmetric $M$) |
| `correction` | davidson, olsen |
| `shift` | ritz (use $\theta$), or a fixed $\sigma$ |
| `residual_tol` | stop when $\lVert r\rVert$ is below it |
| `lindep_tol` | reject $t$ when $\lVert Qt\rVert/\lVert t\rVert$ is below it |

## The subspace step and the stopping rule

Minimize the Rayleigh quotient over vectors $Vy$. Since $V^TV = 1$, the quotient is $y^T(V^THV)y/y^Ty$, whose minimum is the lowest eigenpair of the small matrix: $V^THVy = \theta y$, $x = Vy$, $\lVert x\rVert = 1$. Then

$$V^T r = V^THVy - \theta V^TVy = 0, \tag{2}$$

so $r$ is orthogonal to the whole subspace, $Qr = r$ and $x^Tr = 0$. Because $\theta$ is a minimum over a subset of all vectors, $\theta \ge \lambda_0$, and because the subset only grows, $\theta$ never rises.

The residual bounds the error. No eigenvalue lies strictly between $\lambda_0$ and $\lambda_1$, so $(\lambda_j-\lambda_0)(\lambda_j-\lambda_1) \ge 0$ for every $j$, and $x^T(H-\lambda_0)(H-\lambda_1)x \ge 0$. Write $(H-\lambda_0)x = r + (\theta-\lambda_0)x$ and $(H-\lambda_1)x = r + (\theta-\lambda_1)x$. The cross terms of their scalar product vanish by (2), which leaves $\lVert r\rVert^2 + (\theta-\lambda_0)(\theta-\lambda_1) \ge 0$. For $\theta < \lambda_1$, division by the positive number $\lambda_1-\theta$ gives Temple's bound,

$$0 \le \theta-\lambda_0 \le \frac{\lVert r\rVert^2}{\lambda_1-\theta}. \tag{3}$$

For the vector, let $\varphi$ be the angle between $x$ and $c_0$ and $P_0 = 1 - c_0c_0^T$, so $\lVert P_0x\rVert = \sin\varphi$. Since $P_0$ commutes with $H$, $P_0 r = (H-\theta)P_0x$. On the range of $P_0$ every eigenvalue of $H-\theta$ is at least $\lambda_1-\theta$, so $\sin\varphi \le \lVert r\rVert/(\lambda_1-\theta)$. The bound on the energy is quadratic in the residual and the bound on the vector is linear.

## From the exact correction to Davidson's

If $x^Tc_0 \ne 0$, scale the eigenvector as $x+\delta = c_0/(x^Tc_0)$, so that $x^T\delta = 0$. It obeys $(H-\lambda_0)(x+\delta) = 0$. Project this with $P$. The first term is $P(H-\lambda_0)x = P[r + (\theta-\lambda_0)x] = r$, and $\delta = P\delta$. Project it also on $x$. There $x^T(H-\lambda_0)x = \theta-\lambda_0$, and $x^T(H-\lambda_0)\delta = (Hx)^T\delta = (r+\theta x)^T\delta = r^T\delta$. The two exact equations are

$$P(H-\lambda_0)P\,\delta = -r, \qquad \lambda_0 = \theta + r^T\delta. \tag{4}$$

Davidson's correction makes three replacements in the first equation. The unknown $\lambda_0$ becomes $\theta$, an error of second order in $r$ by (3). The matrix $H$ becomes $M = D$, which is good when the off-diagonal elements are small against the differences $D_I-\theta$. The projectors are dropped, so that the equation can be solved element by element:

$$(M-\theta)\,t = -r, \qquad t = -Kr, \qquad t_I = -\frac{r_I}{D_I-\theta}\ \ (M=D). \tag{5}$$

The third replacement is the source of the stall at $M=H$. The algorithm is:

1. Start with $V = x_0$ and store $HV$.
2. Diagonalize $V^THV$, form $\theta$, $x$ and $r$.
3. Stop if $\lVert r\rVert <$ `residual_tol`.
4. Form $t$, then $q = Qt$, applying $Q$ twice to remove the rounding error of the first pass.
5. If $\lVert q\rVert <$ `lindep_tol` $\cdot\lVert t\rVert$, report a stall. Otherwise append $u = q/\lVert q\rVert$ to $V$, compute $Hu$, and return to 2.

Each step costs one product of $H$ with a vector. The errors of (5) cannot raise the energy, because step 2 chooses the weight of $u$ variationally.

With `preconditioner = none`, $t \propto r$. Let $\mathcal K_k$ be the span of $x_0, Hx_0, \dots, H^{k-1}x_0$, and suppose $V$ spans it, as it does for $k=1$. Then $x \in \mathcal K_k$, so $r = Hx-\theta x \in \mathcal K_{k+1}$. By (2) a nonzero $r$ is orthogonal to $\mathcal K_k$, so adding it fills the one new dimension of $\mathcal K_{k+1}$. The Ritz values are those of the Lanczos method, and Davidson's method is this residual iteration with each component of $r$ divided by its own energy denominator.

## Gain per step, and when a stall is impossible

The enlarged space contains the orthonormal pair $x, u$. In it $H$ has diagonal elements $\theta$ and $a = u^THu$, and coupling $b = u^THx = u^T(r+\theta x) = u^Tr$. The lower root of $(\theta-\mu)(a-\mu) = b^2$ bounds the new Ritz value from above:

$$\theta_{\rm new} \le \frac{\theta+a}{2} - \sqrt{\frac{(a-\theta)^2}{4}+b^2}. \tag{6}$$

Equality holds when $V$ was the single vector $x$. If $b \ne 0$ the root exceeds $|a-\theta|/2$, so the right side is below $\min(\theta,a)$ and the energy falls strictly. Because $Q$ is symmetric and $Qr = r$,

$$r^TQt = r^Tt = -r^TKr, \qquad b = -\frac{r^TKr}{\lVert Qt\rVert}. \tag{7}$$

If $M-\theta$ is positive or negative definite, so is $K$, and $r^TKr \ne 0$ for $r \neq 0$. By (7), $Qt \ne 0$ and $b \ne 0$: the correction leaves the subspace and the energy drops. Conversely, a stall $Qt=0$ with $r \ne 0$ requires $r^TKr=0$, which only an indefinite $M-\theta$ allows.

For $M=D$ and a start from the determinant $e_0$ of lowest diagonal element, taken nondegenerate, this covers the whole run. At the first step $\theta = D_0$ and $r_0 = 0$, the component $t_0$ is set to zero, and $r^Tt = -\sum_{I\neq0} r_I^2/(D_I-D_0) < 0$. After that $\theta < D_0$, and $D-\theta$ is positive definite. The space then grows at each step until $r = 0$. That certifies an eigenpair, but not that it is the lowest one. For example, $H$ and $D$ do not mix determinants of different spatial symmetry, so a start of the wrong symmetry stays there.

## The correction as first-order perturbation theory

**Single determinant.** Put the zero of energy at $D_0 = 0$ and let $H(g) = D+gO$. Expand $c = e_0 + g c^{(1)} + g^2c^{(2)} + \dots$ with $c^{(n)}_0 = 0$, and $\lambda = g\lambda^{(1)} + g^2\lambda^{(2)} + \dots$. Row 0 of $H(g)c = \lambda c$ reads $g\,(Oc)_0 = \lambda$, so $\lambda^{(1)} = O_{00} = 0$ and $\lambda^{(n+1)} = \sum_I O_{0I}c_I^{(n)}$. Rows $I\ne0$ give at order $g$

$$D_Ic^{(1)}_I + O_{I0} = 0 \quad\Rightarrow\quad c^{(1)}_I = -\frac{H_{I0}}{H_{II}-H_{00}}. \tag{8}$$

For $x=e_0$ and $g = 1$, $\theta = H_{00}$ and $r_I = H_{I0}$, so (8) is (5). The first Davidson vector $t$ is the first-order wavefunction of the Epstein–Nesbet partition, and $\lambda^{(2)} = r^Tt \equiv E_2$. At order $g^2$ the rows $I\neq0$ give $D_Ic_I^{(2)} + (Ot)_I = \lambda^{(1)}c_I^{(1)} = 0$. Hence $\lambda^{(3)} = -\sum_{I \ne 0} O_{0I}(Ot)_I/D_I = \sum_I t_I(Ot)_I = t^TOt \equiv E_3$.

The first Ritz value $\theta_1$ contains both. From (8), $Dt = -r$, so $t^TDt = -r^Tt = -E_2$, and $e_0^TOt = r^Tt = E_2$. The Rayleigh quotient of $e_0+gt$ is

$$R(g) = \frac{g^2t^TDt + 2g^2e_0^TOt + g^3t^TOt}{1+g^2\lVert t\rVert^2} = \frac{g^2E_2+g^3E_3}{1+g^2\lVert t\rVert^2}. \tag{9}$$

Its expansion agrees with $\lambda_0(g) = g^2E_2+g^3E_3+O(g^4)$ through third order. Since $e_0+gt$ lies in the two-dimensional space, $\lambda_0 \le \theta_1 \le R$, and so $\theta_1-\lambda_0 = O(g^4)$ for small $g$.

The Møller–Plesset partition differs only in the denominators. With canonical Hartree–Fock orbitals the zeroth-order operator is diagonal in the determinants, with elements $F_I$ equal to the sum of occupied orbital energies, and the perturbation is $W = H-F$. The first-order equation for $I\neq0$ is $(F_I-F_0)c^{(1)}_I + W_{I0} = 0$ with $W_{I0} = H_{I0}$, and the second-order energy is $\sum_I H_{0I}c_I^{(1)}$. This is (5) with $M-\theta = F-F_0$, and $r^Tt$ is the MP2 correlation energy. The two denominators differ by $D_I-D_0-(F_I-F_0) = W_{II}-W_{00}$.

**General $x$.** Perturbation theory needs a zeroth-order operator that has $x$ as an eigenvector, which $M$ in general does not. Take

$$H_0 = \theta\,xx^T + PMP, \qquad W = H-H_0 .$$

Then $H_0x = \theta x$, $Wx = Hx-\theta x = r$, and the first-order energy $x^TWx = x^Tr$ vanishes. The first-order equation $(H_0-\theta)t_O + Wx = 0$ with $x^Tt_O=0$ becomes

$$P(M-\theta)P\,t_O = -r, \tag{10}$$

which is (4) with the first two replacements only. It has a unique solution if $\theta$ is a nondegenerate eigenvalue of $H_0$. Equation (10) says that $(M-\theta)t_O + r$ is annihilated by $P$, so it is a multiple $\epsilon x$. Multiplying by $K$ and imposing $x^Tt_O=0$, which needs $x^TKx\neq0$, gives Olsen's correction:

$$t_O = -Kr+\epsilon Kx, \qquad \epsilon = \frac{x^TKr}{x^TKx}. \tag{11}$$

The second-order energy is $r^Tt_O$, the analogue of the second equation in (4). Since $Pt_O = t_O$, the Davidson vector differs from it by

$$Pt - t_O = -\epsilon\,PKx. \tag{12}$$

The statement that Davidson's correction is the first-order wavefunction therefore holds under a condition. If $x^TKr=0$, then $\epsilon=0$ and $t=t_O$. If instead $PKx=0$, then $Kx = \kappa x$ and $x^TKr = \kappa\,x^Tr = 0$ again. So the two agree if and only if $x^Tt=0$. An $x$ that is an eigenvector of $M$ is sufficient. The single determinant with $M=D$ is the limiting case in which $K$ is singular on $e_0$, and setting $t_0=0$ solves (10) directly. For other $x$ the size of (12) depends on $M$.

## The stall

Split the residual as $r = (M-\theta)x + (H-M)x$ and apply $-K$:

$$t = -x - K(H-M)x, \qquad Qt = -QK(H-M)x. \tag{13}$$

All new information is proportional to the error $H-M$ of the preconditioner. For $M=D$, $x+t = -(D-\theta)^{-1}Ox$, one Jacobi sweep on $(H-\theta)c=0$. For $M=H$, with $\theta$ not an eigenvalue,

$$t = -(H-\theta)^{-1}(H-\theta)x = -x, \qquad Qt = 0. \tag{14}$$

The correction lies in the subspace, whatever the size of $r$, and the iteration cannot proceed. The reason is visible in (5): with $M=H$ it reads $(H-\theta)(x+t)=0$, and since $\theta$ is not an eigenvalue the only solution is $x+t=0$. The projectors in (4) are what excluded this trivial solution. There is no conflict with (7): $r^TKr = r^Tx=0$, and $H-\theta$ is indefinite because it is nonsingular while $x^T(H-\theta)x=0$. For the diagonal preconditioner, exact means that $H$ is diagonal. Then $\theta = \sum_I D_Ix_I^2$ is a weighted mean of the $D_I$, and for $r \ne 0$ it lies strictly between the smallest and the largest.

A partial form occurs when $M$ equals $H$ inside a block $B$ of determinants and $D$ outside. If $x$ has support only in $B$ and $M - \theta$ is nonsingular, then $(H-M)x$ has support only outside $B$, and the block-diagonal $K$ keeps it there. By (13) the part of $t$ inside $B$ is $-x$, so this step adds no new direction within the block. This case follows from (13) and is not run in the program.

**Nearly exact $M$.** Let $M = H-\eta O$, which is $D$ at $\eta=1$ and $H$ at $\eta=0$, and let $G = (H-\theta)^{-1}$. Multiplying $(H-\theta-\eta O)K = 1$ by $G$ gives $K = G+\eta GOK$. With $H-M=\eta O$, (13) yields

$$Qt = -\eta\,QGOx+O(\eta^2), \qquad r^Tt = -\eta\,x^TOx+O(\eta^2), \tag{15}$$

where the second relation uses $r^Tx = 0$ and $Gr=x$. If $x^TOx\neq0$, the length of the new component vanishes linearly but its direction has a limit. For small nonzero $\eta$ we then have $b\neq0$, and in exact arithmetic the energy still falls strictly. The condition matters. A single determinant $x=e_I$ has $x^TOx=0$ and $r=Oe_I$, so $(M-\theta)e_I=(1-\eta)r$ and $t=-e_I/(1-\eta)$. From such a start Davidson's correction stalls for every $\eta\neq1$ at which $M-\theta$ is nonsingular, however far $M$ is from $H$. Where Olsen's correction exists, it is nonzero and orthogonal to $x$, so it cannot stall at this first step. In floating point, $Qt$ is what remains after a vector of length near 1 is subtracted, so about $\log_{10}(1/\lVert Qt\rVert)$ digits are lost. The linear regime ends where $M-\theta$ turns singular. To first order its lowest eigenvalue is $\lambda_0-\theta-\eta\,c_0^TOc_0$. Here $c_0^TOc_0 = \lambda_0-c_0^TDc_0$ is negative when $\lambda_0 < \min_I D_I$, so the eigenvalue crosses zero near $\eta^* = (\theta-\lambda_0)/|c_0^TOc_0|$, and (15) needs $\eta\ll\eta^*$.

This part has derived Davidson's and Olsen's corrections and shown that Davidson's cannot stall when $M-\theta$ is definite, but does stall at $M=H$ when $\theta$ is not an eigenvalue. What remains is to compare the cures and their orders of convergence, test the results on water, and choose the settings.
